# Impurity ceiling from residual gas in uninterrupted silicon molecular-beam epitaxy: a program that tests the result

```python
"""Background-gas contamination in molecular-beam epitaxy of silicon (001).

Result under test: residual gas at pressure P, molecular mass m and thermal
energy kT strikes a surface at the rate F = P / sqrt(2 pi m kT) per area.
With N_s sites per area, R monolayers grown per second, sticking probability s
and desorption rate k, the buried impurities per lattice site are
    x = s r / (1 + k/R),   r = F / (N_s R).
At 1e-9 Torr, 1 monolayer/s, s = 1 and k = 0, x is of order 1e-3.
The flux formula is evaluated in atomic units; its test is done in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

pc = const.physical_constants
HARTREE = pc["Hartree energy"][0]
BOHR = pc["Bohr radius"][0]
TIME_AU = pc["atomic unit of time"][0]
DALTON = pc["atomic mass constant"][0]
KB = const.k
rng = np.random.default_rng(12345)


def flux_cm2(pressure_torr, mass_u, temperature):
    """Impingement rate in cm^-2 s^-1, evaluated through atomic units."""
    p = pressure_torr * const.torr / (HARTREE / BOHR**3)
    m = mass_u * DALTON / const.m_e
    kt = KB * temperature / HARTREE
    flux_au = p / np.sqrt(2 * np.pi * m * kt)
    return flux_au / (BOHR**2 * TIME_AU) * 1e-4


def kinetic_quadrature(pressure_torr, mass_u, temperature):
    """Flux (cm^-2 s^-1) and density (m^-3) from velocity integrals in SI.

    The gas density is fixed by requiring that the momentum given to a
    reflecting wall equals the pressure; no ideal-gas law is inserted.
    """
    m = mass_u * DALTON
    v_max = 12 * np.sqrt(KB * temperature / m)
    nodes, weights = np.polynomial.legendre.leggauss(160)
    v = 0.5 * v_max * (nodes + 1)
    wv = 0.5 * v_max * weights
    mu = 0.5 * (nodes + 1)              # cosine of angle to the normal
    wmu = 0.5 * weights
    boltz = np.exp(-m * v**2 / (2 * KB * temperature))
    measure = 2 * np.pi * np.outer(wv * v**2 * boltz, wmu)
    vz = np.outer(v, mu)
    number = 2 * measure.sum()          # both hemispheres
    hits = (measure * vz).sum()
    push = (measure * 2 * m * vz**2).sum()
    scale = pressure_torr * const.torr / push
    return scale * hits * 1e-4, scale * number


def grow_columns(ratio, desorb, columns=100000, steps=210, burn=10):
    """Random column growth; rates are in units of the host arrival rate.

    Returns buried impurities per occupied site and the number buried.
    """
    top_is_impurity = np.zeros(columns, dtype=bool)
    buried = 0
    hosts = 0
    for step in range(steps):
        total = 1 + ratio + desorb * top_is_impurity
        u = rng.random(columns) * total
        host = u < 1
        impurity = (u >= 1) & (u < 1 + ratio)
        if step >= burn:
            buried += np.count_nonzero(top_is_impurity & (host | impurity))
            hosts += np.count_nonzero(host)
        top_is_impurity = impurity      # host arrival or desorption clears it
    return buried / (hosts + buried), buried


# Example inputs
P = 1e-9                 # Torr
T_GAS = 300.0            # K
T_SUB = 800.0            # K
RATE = 1.0               # monolayers per second
PREFACTOR = 1e13         # 1/s, round model value
TARGET = 1e16            # cm^-3, chosen impurity target
DIAMETER = 0.37e-9       # m, rough molecular diameter
CHAMBER = 0.5            # m, rough chamber size
PAUSE = 60.0             # s
H, C, O = 1.008, 12.011, 15.999
gases = {"H2": (2 * H, 2), "H2O": (2 * H + O, 3),
         "CO": (C + O, 2), "CO2": (C + 2 * O, 3)}

# Kinetic theory: formula against velocity integrals
for mass, _ in gases.values():
    for temp in (77.0, T_GAS):
        flux_q, density_q = kinetic_quadrature(P, mass, temp)
        assert abs(flux_cm2(P, mass, temp) / flux_q - 1) < 1e-7
        assert abs(density_q * KB * temp / (P * const.torr) - 1) < 1e-7

# Silicon geometry: formulas against an explicitly built diamond lattice
a = pc["lattice parameter of silicon"][0]
a_cm = a * 100
site_density = 2 / a_cm**2
spacing_cm = a_cm / 4
volume_density = 8 / a_cm**3
cells = 4
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])       # coordinates in quarters of a
shifts = 4 * np.array(list(np.ndindex(cells, cells, cells)))
atoms = (shifts[:, None, :] + basis[None, :, :]).reshape(-1, 3)
planes, counts = np.unique(atoms[:, 2], return_counts=True)
assert np.all(counts == counts[0])
assert abs(counts[0] / (cells * a_cm)**2 / site_density - 1) < 1e-12
assert np.allclose(np.diff(planes) * a_cm / 4, spacing_cm, rtol=1e-12, atol=0)
assert abs(len(atoms) / (cells * a_cm)**3 / volume_density - 1) < 1e-12
assert abs(site_density / spacing_cm / volume_density - 1) < 1e-12

# Main estimate
mass_co = gases["CO"][0]
flux = flux_cm2(P, mass_co, T_GAS)
r = flux / (site_density * RATE)
concentration = r * volume_density
fractions = {g: flux_cm2(P, v[0], T_GAS) / (site_density * RATE)
             for g, v in gases.items()}
for value in fractions.values():
    assert abs(np.log10(value / 1e-3)) < 0.5


# Burial against desorption
def desorption_rate(energy_ev):
    return PREFACTOR * np.exp(-energy_ev * const.e / (KB * T_SUB))


def kept(energy_ev):
    return 1 / (1 + desorption_rate(energy_ev) / RATE)


sim_plain, n_plain = grow_columns(r, 0.0)
q_test = desorption_rate(2.0) / RATE
sim_desorb, n_desorb = grow_columns(r, q_test)
# Tolerance: five standard deviations of the counted impurities
assert abs(sim_plain / r - 1) < 5 / np.sqrt(n_plain)
assert abs(sim_desorb / (r * kept(2.0)) - 1) < 5 / np.sqrt(n_desorb)
half_energy = KB * T_SUB / const.e * np.log(PREFACTOR / RATE)
root = brentq(lambda energy: kept(energy) - 0.5, 0.5, 4.0)
assert abs(root - half_energy) < 1e-8

# Mean free path, including the relative motion of the molecules
v1 = rng.normal(size=(400000, 3))
v2 = rng.normal(size=(400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio / np.sqrt(2) - 1) < 0.005   # sampling error
free_path = KB * T_GAS / (np.sqrt(2) * np.pi * DIAMETER**2 * P * const.torr)
assert free_path > 1000 * CHAMBER

sticking_limit = TARGET / concentration
pressure_limit = P * sticking_limit
cold_ratio = flux_cm2(P, mass_co, 77.0) / flux

print(f"residual pressure: {P:.1e} Torr")
print(f"gas temperature: {T_GAS:.0f} K")
print(f"substrate temperature: {T_SUB:.0f} K")
print(f"growth rate: {RATE:.1f} monolayer/s")
print(f"CO molecular mass: {mass_co:.2f} u")
print(f"silicon lattice parameter: {a * 1e9:.4f} nm")
print(f"(001) plane spacing: {spacing_cm * 1e7:.4f} nm")
print(f"growth speed: {spacing_cm * 1e7 * RATE:.4f} nm/s")
print(f"surface site density: {site_density:.3e} cm^-2")
print(f"volume site density: {volume_density:.3e} cm^-3")
print(f"CO gas density: {P * const.torr / (KB * T_GAS) * 1e-6:.3e} cm^-3")
print(f"CO flux: {flux:.3e} cm^-2 s^-1")
print(f"host atom flux retained: {site_density * RATE:.3e} cm^-2 s^-1")
print(f"CO molecules per lattice site, unit sticking: {r:.3e}")
print(f"CO molecule concentration: {concentration:.3e} cm^-3")
print(f"time for one CO per surface site: {1 / (r * RATE):.0f} s")
for gas, (mass, atom_count) in gases.items():
    x_gas = fractions[gas]
    print(f"{gas}: {x_gas:.2e} molecules/site, "
          f"{x_gas * atom_count:.2e} atoms/site")
print(f"simulation, no desorption: {sim_plain:.3e} per site")
print(f"simulated impurities counted, no desorption: {n_plain}")
print(f"simulation, 2.0 eV binding: {sim_desorb:.3e} per site")
print(f"formula, 2.0 eV binding: {r * kept(2.0):.3e} per site")
print(f"simulated impurities counted, 2.0 eV: {n_desorb}")
print(f"desorption prefactor: {PREFACTOR:.1e} s^-1")
for energy in (1.5, 2.0, 2.5):
    print(f"binding {energy:.1f} eV: desorption "
          f"{desorption_rate(energy):.2e} s^-1, kept {kept(energy):.2e}")
print(f"binding energy for half kept: {half_energy:.3f} eV")
print(f"chosen impurity target: {TARGET:.1e} cm^-3")
print(f"sticking probability meeting target: {sticking_limit:.2e}")
print(f"unit-sticking pressure meeting target: {pressure_limit:.2e} Torr")
print(f"flux at 77 K over flux at 300 K, same pressure: {cold_ratio:.2f}")
print(f"rough molecular diameter: {DIAMETER * 1e9:.2f} nm")
print(f"mean free path: {free_path:.1e} m")
print(f"rough chamber size: {CHAMBER:.1f} m")
print(f"chamber size over mean free path: {CHAMBER / free_path:.1e}")
print(f"growth pause: {PAUSE:.0f} s")
print(f"CO collected in pause: {flux * PAUSE:.2e} cm^-2")
print(f"CO per surface site in pause: {r * RATE * PAUSE:.3f}")
print("checks complete")
```

Running it gives:

```
residual pressure: 1.0e-09 Torr
gas temperature: 300 K
substrate temperature: 800 K
growth rate: 1.0 monolayer/s
CO molecular mass: 28.01 u
silicon lattice parameter: 0.5431 nm
(001) plane spacing: 0.1358 nm
growth speed: 0.1358 nm/s
surface site density: 6.781e+14 cm^-2
volume site density: 4.994e+22 cm^-3
CO gas density: 3.219e+07 cm^-3
CO flux: 3.832e+11 cm^-2 s^-1
host atom flux retained: 6.781e+14 cm^-2 s^-1
CO molecules per lattice site, unit sticking: 5.651e-04
CO molecule concentration: 2.822e+19 cm^-3
time for one CO per surface site: 1769 s
H2: 2.11e-03 molecules/site, 4.21e-03 atoms/site
H2O: 7.05e-04 molecules/site, 2.11e-03 atoms/site
CO: 5.65e-04 molecules/site, 1.13e-03 atoms/site
CO2: 4.51e-04 molecules/site, 1.35e-03 atoms/site
simulation, no desorption: 5.654e-04 per site
simulated impurities counted, no desorption: 11309
simulation, 2.0 eV binding: 1.616e-04 per site
formula, 2.0 eV binding: 1.608e-04 per site
simulated impurities counted, 2.0 eV: 3229
desorption prefactor: 1.0e+13 s^-1
binding 1.5 eV: desorption 3.55e+03 s^-1, kept 2.81e-04
binding 2.0 eV: desorption 2.52e+00 s^-1, kept 2.84e-01
binding 2.5 eV: desorption 1.78e-03 s^-1, kept 9.98e-01
binding energy for half kept: 2.064 eV
chosen impurity target: 1.0e+16 cm^-3
sticking probability meeting target: 3.54e-04
unit-sticking pressure meeting target: 3.54e-13 Torr
flux at 77 K over flux at 300 K, same pressure: 1.97
rough molecular diameter: 0.37 nm
mean free path: 5.1e+04 m
rough chamber size: 0.5 m
chamber size over mean free path: 9.8e-06
growth pause: 60 s
CO collected in pause: 2.30e+13 cm^-2
CO per surface site in pause: 0.034
checks complete
```
